**Vanishing Born charges and Fröhlich coupling in diamond-structure crystals**

For two identical atoms per cell in a neutral insulator, inversion gives \(Z_1=Z_2\) and the acoustic sum rule gives \(Z_1+Z_2=0\), so both Born charges vanish. Here \(Z_k\) is the change of the cell dipole, in units of \(e\), per unit displacement of sublattice \(k\). The program obtains these charges from Berry phases of an sp³ tight-binding model and asserts that they vanish in diamond, with and without uniform strain, but not in zinc blende or rock salt. It also asserts the optical frequency of the spring model, the LO-TO splitting, the \(1/q\) potential, the equivalence of the ionic and dielectric forms of the Fröhlich strength, and the closed scattering rates against angular quadrature. The output shows diamond charges below \(10^{-12}\), and about ±1.9 in the zinc-blende model. Giving a silicon-like lattice that charge would produce a Fröhlich rate of \(8.1\times10^{12}\) s⁻¹ for a 0.10 eV electron at 300 K. The deformation-potential estimate, which needs no Born charge, is \(3.5\times10^{12}\) s⁻¹ for one final valley.

## Numerical verification

```python
"""Result under test: in a neutral insulator with two identical atoms per cell,
inversion gives Z1 = Z2 and the acoustic sum rule gives Z1 + Z2 = 0, so both
Born charges vanish. Optical phonons survive; Frohlich coupling does not.

Z[k,a,b] : Born charge of atom k, (1/e) d(cell dipole a)/d(displacement b)
cell     : primitive vectors in rows (nm); tau : positions of the two atoms (nm)
omega    : angular frequency; volume : primitive-cell volume; mu : reduced mass
eps_inf, eps_s : relative permittivity with clamped and with relaxed ions
Electronic dipoles are Berry phases of an sp3 tight-binding model, with
hoppings proportional to 1/(bond length)^2 and a diagonal position operator.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

e, hbar, eps0, m0 = sc.e, sc.hbar, sc.epsilon_0, sc.m_e
a_nm = 0.543
fcc = a_nm / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
V_SS, V_SP, V_PPS, V_PPP = -1.8, 2.0, 3.0, -0.9     # eV, round model values
E_S, E_P = -7.0, 0.0                                # eV


def nearest_images(cell, tau):
    grid = np.array(list(itertools.product(range(-2, 3), repeat=3)))
    length = np.linalg.norm(grid @ cell + tau[1] - tau[0], axis=1)
    return grid[length < 1.05 * length.min()], length.min()


def hamiltonian(k, bonds, shift, d0):
    hop = []
    for bond in bonds:
        d = np.linalg.norm(bond)
        n = bond / d
        t = np.zeros((4, 4))
        t[0, 0] = V_SS
        t[0, 1:] = V_SP * n
        t[1:, 0] = -V_SP * n
        t[1:, 1:] = (V_PPS - V_PPP) * np.outer(n, n) + V_PPP * np.eye(3)
        hop.append(t * (d0 / d) ** 2)
    block = np.einsum('...b,bij->...ij', np.exp(1j * (k @ bonds.T)), np.array(hop))
    h = np.zeros(k.shape[:-1] + (8, 8), complex)
    level = np.array([E_S, E_P, E_P, E_P])
    h[..., :4, :4] = np.diag(level + shift)
    h[..., 4:, 4:] = np.diag(level - shift)
    h[..., :4, 4:] = block
    h[..., 4:, :4] = np.conj(np.swapaxes(block, -1, -2))
    return h


def berry_strings(cell, tau, images, shift, d0, n_perp, n_string):
    """Wilson-loop determinants of the 4 filled bands along each reciprocal vector."""
    recip = 2 * np.pi * np.linalg.inv(cell).T
    bonds = images @ cell + tau[1] - tau[0]
    loops = []
    for i in range(3):
        others = [j for j in range(3) if j != i]
        frac = np.zeros((n_perp ** 2, n_string, 3))
        perp = np.array(list(itertools.product(range(n_perp), repeat=2))) / n_perp
        frac[:, :, others] = perp[:, None, :]
        frac[:, :, i] = np.arange(n_string) / n_string
        _, vec = np.linalg.eigh(hamiltonian(frac @ recip, bonds, shift, d0))
        filled = vec[..., :4]
        close = np.exp(-1j * np.repeat(tau @ recip[i], 4))[:, None] * filled[:, 0]
        following = np.concatenate([filled[:, 1:], close[:, None]], axis=1)
        overlap = np.conj(np.swapaxes(filled, -1, -2)) @ following
        loops.append(np.prod(np.linalg.det(overlap), axis=1))
    return recip, loops


def born_charges(cell, tau, images, shift, d0, core, n_perp=6, n_string=16):
    step = 1e-4
    z = np.zeros((2, 3, 3))
    for atom in range(2):
        for b in range(3):
            move = np.zeros((2, 3))
            move[atom, b] = step
            recip, up = berry_strings(cell, tau + move, images, shift, d0,
                                      n_perp, n_string)
            _, down = berry_strings(cell, tau - move, images, shift, d0,
                                    n_perp, n_string)
            slope = [np.mean(np.angle(p * np.conj(q))) / (2 * step)
                     for p, q in zip(up, down)]
            centre_shift = np.linalg.solve(recip, -np.array(slope))
            z[atom, :, b] = core[atom] * np.eye(3)[b] - 2 * centre_shift
    return z


def band_gap(cell, tau, images, shift, d0):
    recip = 2 * np.pi * np.linalg.inv(cell).T
    frac = np.array(list(itertools.product(range(8), repeat=3))) / 8
    bonds = images @ cell + tau[1] - tau[0]
    energy = np.linalg.eigvalsh(hamiltonian(frac @ recip, bonds, shift, d0))
    return energy[:, 4].min() - energy[:, 3].max()


# ---- Born charges of four crystals ----
tau_dia = np.array([[0, 0, 0], [a_nm / 4] * 3])
tau_salt = np.array([[0, 0, 0], [a_nm / 2, 0, 0]])
img_dia, bond_dia = nearest_images(fcc, tau_dia)
img_salt, bond_salt = nearest_images(fcc, tau_salt)
assert len(img_dia) == 4 and len(img_salt) == 6
strain = np.array([[0.02, 0.01, 0], [0.01, -0.01, 0.005], [0, 0.005, 0]])
deform = np.eye(3) + strain
internal = np.array([0.003, -0.002, 0.001])
tau_str = tau_dia @ deform
tau_str[1] += internal
shift_zb, shift_salt = 2.0, 5.0
cases = {
    'diamond': (fcc, tau_dia, img_dia, 0.0, bond_dia, (4, 4)),
    'strained diamond': (fcc @ deform, tau_str, img_dia, 0.0, bond_dia, (4, 4)),
    'zinc blende': (fcc, tau_dia, img_dia, shift_zb, bond_dia, (3, 5)),
    'rock salt': (fcc, tau_salt, img_salt, shift_salt, bond_salt, (2, 6))}
charge, gap = {}, {}
for name, case in cases.items():
    gap[name] = band_gap(*case[:5])
    assert gap[name] > 0.2, name
    charge[name] = born_charges(*case)
    assert np.abs(charge[name].sum(axis=0)).max() < 1e-7, name
for name in ('diamond', 'strained diamond'):
    assert np.abs(charge[name]).max() < 1e-7, name
for name in ('zinc blende', 'rock salt'):
    assert np.trace(charge[name][0]) / 3 > 0.3, name
z_fine = born_charges(*cases['zinc blende'], n_perp=8, n_string=24)
z_polar = np.trace(z_fine[0]) / 3
z_coarse = np.trace(charge['zinc blende'][0]) / 3
assert abs(z_polar - z_coarse) < 0.05 * abs(z_polar)   # finite k mesh

# ---- Optical phonons from bond springs ----
bonds_unit = (img_dia @ fcc + tau_dia[1]) / bond_dia


def force_matrix(spring):
    phi = np.zeros((6, 6))
    for n in bonds_unit:
        stretch = np.concatenate([-n, n])
        phi += spring * np.outer(stretch, stretch)
    return phi


k_si, k_ge = 165.0, 145.0                           # N/m
mass_si, mass_ge = 28.085 * sc.atomic_mass, 72.63 * sc.atomic_mass
phonon = {}
for name, spring, mass in (('Si', k_si, mass_si), ('Ge', k_ge, mass_ge)):
    squares = np.linalg.eigvalsh(force_matrix(spring) / mass)
    assert np.abs(squares[:3]).max() < 1e-9 * squares[-1]
    assert np.allclose(squares[3:], 8 * spring / (3 * mass), rtol=1e-9)
    phonon[name] = np.sqrt(squares[-1])

# ---- Long-range field for the thought experiment with charge z_polar ----
eps_inf = 12.0
volume = (a_nm * 1e-9) ** 3 / 4
mu = mass_si / 2
w_to = phonon['Si']
direction = np.ones(3) / np.sqrt(3)
dipole_row = e * z_polar * np.concatenate([direction, -direction])
long_range = np.outer(dipole_row, dipole_row) / (eps0 * eps_inf * volume)
w_lo = np.sqrt(np.linalg.eigvalsh((force_matrix(k_si) + long_range) / mass_si)[-1])
split = z_polar ** 2 * e ** 2 / (eps0 * eps_inf * volume * mu)
assert np.isclose(w_lo ** 2 - w_to ** 2, split, rtol=1e-8)
response = np.linalg.pinv(force_matrix(k_si), rcond=1e-10) @ dipole_row
eps_s = eps_inf + dipole_row @ response / (eps0 * volume)
diel = 1 / eps_inf - 1 / eps_s
diel_from_z = z_polar ** 2 * e ** 2 / (eps0 * eps_inf ** 2 * volume * mu * w_lo ** 2)
assert np.isclose(diel, diel_from_z, rtol=1e-8)

# Potential of a longitudinal polarization wave, by finite-difference Poisson
for wavelength in (5.0, 10.0):
    points = 200
    h = wavelength / points
    q = 2 * np.pi / wavelength
    x = np.arange(points) * h
    bound = -(np.cos(q * (x + h / 2)) - np.cos(q * (x - h / 2))) / h
    lap = (np.roll(np.eye(points), 1, 0) + np.roll(np.eye(points), -1, 0)
           - 2 * np.eye(points)) / h ** 2
    potential = np.linalg.lstsq(lap, -bound / eps_inf, rcond=1e-10)[0]
    assert np.isclose(np.abs(potential).max(), 1 / (eps_inf * q), rtol=1e-3)


def coupling_from_charge(z, omega):
    """q^2 * crystal volume * |matrix element|^2 from the ionic dipole."""
    return ((e ** 2 * z / (volume * eps0 * eps_inf)) ** 2
            * hbar * volume / (2 * mu * omega))


c_polar = coupling_from_charge(z_polar, w_lo)
assert np.isclose(c_polar, e ** 2 * hbar * w_lo * diel / (2 * eps0), rtol=1e-8)

# ---- Scattering rates ----
temp, energy_ev, mass_rel = 300.0, 0.10, 0.33
E = energy_ev * e


def occupation(omega):
    return 1 / np.expm1(hbar * omega / (sc.k * temp))


def frohlich_rate(c, omega, m):
    k, n, r = np.sqrt(2 * m * E) / hbar, occupation(omega), E / (hbar * omega)
    return c * m / (np.pi * hbar ** 3 * k) * (
        n * np.arcsinh(np.sqrt(r)) + (n + 1) * np.arcsinh(np.sqrt(r - 1)))


density = 2 * mass_si / volume


def deformation_rate(d, omega, m, alpha=0.0):
    """alpha: nonparabolicity (1/eV), applied to the final density of states."""
    total = 0.0
    for sign, occ in ((1, occupation(omega)), (-1, occupation(omega) + 1)):
        final = E + sign * hbar * omega
        x = alpha * final / e
        states = (2 * m) ** 1.5 * np.sqrt(final) / (4 * np.pi ** 2 * hbar ** 3)
        total += occ * states * np.sqrt(1 + x) * (1 + 2 * x)
    return np.pi * d ** 2 / (density * omega) * total


def golden_rule(strength, omega, m):
    """Angular quadrature; strength(q) = crystal volume * |matrix element|^2."""
    k, total = np.sqrt(2 * m * E) / hbar, 0.0
    for sign, occ in ((1, occupation(omega)), (-1, occupation(omega) + 1)):
        kf = np.sqrt(2 * m * (E + sign * hbar * omega)) / hbar
        scale = strength(k)
        angular = quad(lambda c: strength(np.sqrt(k * k + kf * kf - 2 * k * kf * c))
                       / scale, -1, 1, epsabs=0, epsrel=1e-9)[0] * scale
        total += occ * m * kf / (2 * np.pi * hbar ** 3) * angular
    return total


m = mass_rel * m0
rate_polar = frohlich_rate(c_polar, w_lo, m)
assert np.isclose(rate_polar, golden_rule(lambda q: c_polar / q ** 2, w_lo, m),
                  rtol=1e-6)
z_diamond = np.abs(charge['diamond']).max()
rate_diamond = frohlich_rate(coupling_from_charge(z_diamond, w_to), w_to, m)
assert rate_diamond < 1e-10 * rate_polar

d_evcm = 1e9
d_si = d_evcm * e * 100
rate_def = deformation_rate(d_si, w_to, m)
flat = hbar * d_si ** 2 / (2 * density * w_to)
assert np.isclose(rate_def, golden_rule(lambda q: flat, w_to, m), rtol=1e-6)
alpha = 0.5
rate_nonpar = deformation_rate(d_si, w_to, m, alpha)

# Quadrupole tensor Q|epsilon_abc|, opposite on the two atoms; largest along 111
q_enm = 0.7
levi = np.zeros((3, 3, 3))
for p in itertools.permutations(range(3)):
    levi[p] = 1
contraction = np.einsum('abc,a,b,c', levi, direction, direction, direction)
# The factor 2 converts relative displacement to the mass-density convention.
d_quad = 2 * e ** 2 * q_enm * 1e-9 * contraction / 2 / (eps0 * eps_inf * volume)
rate_quad = deformation_rate(d_quad, w_to, m)
m_t, m_l = 0.19, 0.92
rate_t = frohlich_rate(c_polar, w_lo, m_t * m0)
rate_l = frohlich_rate(c_polar, w_lo, m_l * m0)


def mev(omega):
    return hbar * omega / e * 1e3


print('TIGHT-BINDING MODEL')
print(f'lattice constant: {a_nm:.3f} nm; diamond bond: {bond_dia:.4f} nm')
print(f's and p levels: {E_S:.1f}, {E_P:.1f} eV')
print(f'hoppings ss, sp, pp-sigma, pp-pi: {V_SS}, {V_SP}, {V_PPS}, {V_PPP} eV')
print(f'level shift +/-: zinc blende {shift_zb:.1f}, rock salt {shift_salt:.1f} eV')
print(f'largest strain component: {100 * np.abs(strain).max():.1f} %')
print(f'internal shift length: {np.linalg.norm(internal):.4f} nm')
for name in cases:
    z = charge[name]
    print(f'{name}: gap on mesh {gap[name]:.2f} eV')
    if 'diamond' in name:
        print(f'  largest |Z| component: {np.abs(z).max():.1e} e')
    else:
        print(f'  Z1, Z2 (mean diagonal): {np.trace(z[0]) / 3:.3f}, '
              f'{np.trace(z[1]) / 3:.3f} e')
    print(f'  largest |Z1+Z2| component: {np.abs(z.sum(axis=0)).max():.1e} e')
print(f'zinc-blende Z1 on finer mesh: {z_polar:.3f} e')
print('OPTICAL PHONONS')
print(f'springs Si-like, Ge-like: {k_si:.0f}, {k_ge:.0f} N/m')
print(f'atomic masses Si, Ge: {mass_si / sc.atomic_mass:.3f}, '
      f'{mass_ge / sc.atomic_mass:.2f} u')
print(f'phonon energy Si-like: {mev(phonon["Si"]):.1f} meV')
print(f'phonon energy Ge-like: {mev(phonon["Ge"]):.1f} meV')
print('THOUGHT EXPERIMENT: Si-like lattice with zinc-blende charge')
print(f'cell volume: {volume * 1e27:.5f} nm^3; eps_inf: {eps_inf:.1f}')
print(f'TO and LO energies: {mev(w_to):.2f}, {mev(w_lo):.2f} meV')
print(f'eps_s: {eps_s:.3f}; 1/eps_inf - 1/eps_s: {diel:.5f}')
print('SCATTERING RATES')
print(f'temperature: {temp:.0f} K; electron energy: {energy_ev:.2f} eV')
print(f'electron mass: {mass_rel:.2f} m0')
print(f'phonon occupation at TO energy: {occupation(w_to):.4f}')
print(f'Frohlich, diamond charge (rounding level): {rate_diamond:.1e} 1/s')
print(f'Frohlich, thought experiment: {rate_polar:.2e} 1/s')
print('EFFECTS LEFT OUT OF THE ZERO RESULT')
print(f'deformation coupling: {d_evcm:.1e} eV/cm')
print(f'deformation rate, one final valley: {rate_def:.2e} 1/s')
print(f'same with nonparabolicity {alpha:.1f} 1/eV: {rate_nonpar:.2e} 1/s')
print(f'quadrupole size: {q_enm:.1f} e nm')
print(f'quadrupole coupling along 111: {d_quad / e / 100:.2e} eV/cm')
print(f'quadrupole rate, upper estimate: {rate_quad:.1e} 1/s')
print(f'quadrupole/deformation rate ratio: {rate_quad / rate_def:.3f}')
print(f'thought-experiment rate, mass {m_t:.2f} m0: {rate_t:.2e} 1/s')
print(f'thought-experiment rate, mass {m_l:.2f} m0: {rate_l:.2e} 1/s')
print('all tests passed')
```

Output:

```
TIGHT-BINDING MODEL
lattice constant: 0.543 nm; diamond bond: 0.2351 nm
s and p levels: -7.0, 0.0 eV
hoppings ss, sp, pp-sigma, pp-pi: -1.8, 2.0, 3.0, -0.9 eV
level shift +/-: zinc blende 2.0, rock salt 5.0 eV
largest strain component: 2.0 %
internal shift length: 0.0037 nm
diamond: gap on mesh 1.73 eV
  largest |Z| component: 5.9e-13 e
  largest |Z1+Z2| component: 5.3e-13 e
strained diamond: gap on mesh 1.36 eV
  largest |Z| component: 2.9e-13 e
  largest |Z1+Z2| component: 3.3e-13 e
zinc blende: gap on mesh 2.82 eV
  Z1, Z2 (mean diagonal): 1.906, -1.906 e
  largest |Z1+Z2| component: 7.6e-13 e
rock salt: gap on mesh 4.16 eV
  Z1, Z2 (mean diagonal): 2.673, -2.673 e
  largest |Z1+Z2| component: 9.3e-13 e
zinc-blende Z1 on finer mesh: 1.896 e
OPTICAL PHONONS
springs Si-like, Ge-like: 165, 145 N/m
atomic masses Si, Ge: 28.085, 72.63 u
phonon energy Si-like: 63.9 meV
phonon energy Ge-like: 37.3 meV
THOUGHT EXPERIMENT: Si-like lattice with zinc-blende charge
cell volume: 0.04003 nm^3; eps_inf: 12.0
TO and LO energies: 63.93, 67.01 meV
eps_s: 13.184; 1/eps_inf - 1/eps_s: 0.00748
SCATTERING RATES
temperature: 300 K; electron energy: 0.10 eV
electron mass: 0.33 m0
phonon occupation at TO energy: 0.0921
Frohlich, diamond charge (rounding level): 8.9e-13 1/s
Frohlich, thought experiment: 8.07e+12 1/s
EFFECTS LEFT OUT OF THE ZERO RESULT
deformation coupling: 1.0e+09 eV/cm
deformation rate, one final valley: 3.51e+12 1/s
same with nonparabolicity 0.5 1/eV: 3.76e+12 1/s
quadrupole size: 0.7 e nm
quadrupole coupling along 111: 3.05e+08 eV/cm
quadrupole rate, upper estimate: 3.3e+11 1/s
quadrupole/deformation rate ratio: 0.093
thought-experiment rate, mass 0.19 m0: 6.12e+12 1/s
thought-experiment rate, mass 0.92 m0: 1.35e+13 1/s
all tests passed
```
